# Evanescent Decay Constant in the Gap of a Symmetric Two-Band Model

## Definitions and conventions

An insulating film fills \(0<x<d\), and an electron crosses it along \(x\) without changing its energy. Energies are measured from the middle of the insulator's gap, so the conduction and valence edges lie at

\[
E_c=+D,\qquad E_v=-D,\qquad E_g=2D .
\]

The wave vector along \(x\), measured from the band extremum, is \(k\). The decay constant \(\kappa\ge 0\) refers to the amplitude, which varies as \(e^{-\kappa x}\); the probability density of that wave then varies as \(e^{-2\kappa x}\). Energies are in eV and lengths in nm, and \(m_0\) is the free-electron mass. At first the in-plane wave vector is zero and the bands are flat across the film.

The Hamiltonian acts on a column \(\phi=(c,v)^T\) holding the conduction and valence amplitudes:

\[
H(k)=D\sigma_z+Pk\,\sigma_x=\begin{pmatrix}D&Pk\\ Pk&-D\end{pmatrix},\qquad P>0 .
\]

This form follows from two edge states \(u_c,u_v\) at a band extremum that inversion maps onto itself. Acting on \(e^{ikx}u\), the crystal Hamiltonian acquires the terms \(\hbar kp/m_0\) and \(\hbar^2k^2/2m_0\), where \(p\) is the momentum operator along \(x\). If the edge states have opposite parity, \(\langle u_c|p|u_c\rangle=\langle u_v|p|u_v\rangle=0\), because \(p\) is odd. The linear term therefore appears only off the diagonal, with coefficient \((\hbar/m_0)\langle u_c|p|u_v\rangle\). Its phase can be absorbed into \(u_v\), which leaves a real positive \(P\), an energy times a length.

Three things are dropped for now: the term \(\hbar^2k^2/2m_0\), the other bands, and spin-orbit coupling. The first two return below. Since \(H\) contains no spin, both spins decay at the same rate in this model; a spin-dependent current must come from the electrodes.

## Simplest case: an electron at midgap

Set \(E=0\). The two rows of \(H\phi=0\) are

\[
Dc+Pkv=0,\qquad Pkc-Dv=0 .
\]

The second gives \(v=(Pk/D)c\). Inserting this in the first and dividing by \(c\),

\[
D+\frac{P^2k^2}{D}=0\quad\Longrightarrow\quad k^2=-\frac{D^2}{P^2},\qquad k=\pm i\frac DP .
\]

No real wave vector solves the problem. The wave \(e^{ikx}\) with \(k=+iD/P\) decays to the right with \(\kappa=D/P\). A larger gap shortens the decay length, and a stronger interband coupling lengthens it.

## Any energy in the gap

For general \(E\) the rows of \((H-E)\phi=0\) are

\[
(D-E)c+Pkv=0,\qquad Pkc-(D+E)v=0 .
\]

A nonzero solution requires a vanishing determinant:

\[
-(D-E)(D+E)-P^2k^2=0\quad\Longrightarrow\quad E^2=D^2+P^2k^2 .
\]

Real \(k\) gives \(|E|\ge D\), the two bands. For \(|E|<D\), \(k^2\) is negative, and \(k=\pm i\kappa\) with

\[
\boxed{\;\kappa(E)=\frac{\sqrt{D^2-E^2}}{P}\;}
\]

The same result follows in real space. Replacing \(k\) by \(-i\,d/dx\) gives \(-iP\sigma_x\phi'=(E-D\sigma_z)\phi\). Multiplication by \(i\sigma_x/P\) yields

\[
\phi'=M\phi,\qquad M=\frac iP\,\sigma_x(E-D\sigma_z).
\]

Because \(\sigma_x\sigma_z\sigma_x=-\sigma_z\),

\[
M^2=-\frac{1}{P^2}(E+D\sigma_z)(E-D\sigma_z)=\frac{D^2-E^2}{P^2}=\kappa^2 .
\]

Each component thus obeys \(\phi''=\kappa^2\phi\), with solutions \(e^{\pm\kappa x}\) inside the gap.

**The edges and the peak.** At \(E=\pm D\) the square root is zero, so \(\kappa\) vanishes at both edges. In between,

\[
\frac{d\kappa^2}{dE}=-\frac{2E}{P^2},\qquad \frac{d^2\kappa^2}{dE^2}=-\frac{2}{P^2}<0 .
\]

The first derivative is positive below midgap and negative above it. Since \(\kappa\ge0\), \(\kappa\) and \(\kappa^2\) rise and fall together, so there is one maximum, at \(E=0\), of height \(D/P\). Written as \((E/D)^2+(P\kappa/D)^2=1\), the result is half an ellipse standing on the gap.

**What the wave is made of.** The second row with \(k=i\kappa\) gives

\[
\frac vc=\frac{iP\kappa}{D+E},\qquad \left|\frac vc\right|^2=\frac{D^2-E^2}{(D+E)^2}=\frac{D-E}{D+E}.
\]

Near \(E_c\) the wave is almost purely conduction-like, near \(E_v\) almost purely valence-like, and at midgap it is an equal mixture. The electron does not tunnel "under the conduction band" alone: the valence band below it matters as much at midgap.

## Limit: close to an edge

For \(P|k|\ll D\), expand the bands:

\[
E=\pm D\sqrt{1+\frac{P^2k^2}{D^2}}\approx\pm\left(D+\frac{P^2k^2}{2D}\right)=\pm\left(D+\frac{P^2k^2}{E_g}\right).
\]

Comparison with \(\hbar^2k^2/2m\) gives one mass for electrons and holes:

\[
\frac{\hbar^2}{2m}=\frac{P^2}{E_g}\quad\Longrightarrow\quad m=\frac{\hbar^2E_g}{2P^2}.
\]

This equality is what "symmetric" means here. Using \(1/P^2=2m/(\hbar^2E_g)\) and \(D^2-E^2=(E-E_v)(E_c-E)\),

\[
\kappa^2=\frac{2m}{\hbar^2}\,\frac{(E-E_v)(E_c-E)}{E_g}.
\]

A single parabolic conduction band with the same mass would give \(\kappa_1^2=2m(E_c-E)/\hbar^2\). Hence

\[
\frac{\kappa}{\kappa_1}=\sqrt{\frac{E-E_v}{E_g}} .
\]

Near \(E_c\) the ratio tends to 1, as it must. At midgap it is \(1/\sqrt2\), so the one-band value is too large by \(\sqrt2\) relative to the two-band value. Toward \(E_v\) the one-band constant keeps growing, since that model has no valence band to reach.

At a small distance \(\delta\) inside either edge, the other factor is nearly \(E_g\), and \(\kappa\approx\sqrt{2m\delta}/\hbar\). The curve leaves zero with infinite slope, so a small shift of the Fermi level changes \(\kappa\) most when that level is near an edge. At midgap the first-order change is zero.

## Numbers for a Ga\(_2\)O\(_3\) barrier

Take rough values for Ga\(_2\)O\(_3\): \(E_g=4.8\) eV and electron mass \(0.28\,m_0\). The thickness \(d=1.5\) nm and a Fermi level 1.5 eV below \(E_c\) are choices. Then \(D=2.4\) eV and the Fermi level is at \(E_F=2.4-1.5=+0.9\) eV. With \(\hbar^2/2m_0=0.0381\) eV nm\(^2\),

\[
P=\sqrt{\frac{0.0381\times4.8}{0.28}}=0.808\ \text{eV nm},
\]

\[
\kappa(0)=\frac{2.4}{0.808}=2.97\ \text{nm}^{-1},\qquad
\kappa(E_F)=\frac{\sqrt{2.4^2-0.9^2}}{0.808}=2.75\ \text{nm}^{-1}.
\]

The last column below is the transmission derived in the next section.

| \(E\) (eV) | \(\kappa\) (nm\(^{-1}\)) | \(\kappa_1\) (nm\(^{-1}\)) | \(T\) |
|---:|---:|---:|---:|
| −2.4 | 0 | 5.94 | 0.048 |
| −1.2 | 2.57 | 5.14 | 0.00134 |
| 0 | 2.97 | 4.20 | 0.00054 |
| +0.9 | 2.75 | 3.32 | 0.00089 |
| +1.2 | 2.57 | 2.97 | 0.00134 |
| +2.4 | 0 | 0 | 0.048 |

As a test, \(k\) was found from matrix eigenvalues at given \(E\), without the formula for \(\kappa\). A numerical search for the largest imaginary part gave 2.9697 nm\(^{-1}\) at 0.0000 eV from midgap.

## From a decay constant to a transmission

An infinite medium has a decay constant; a film has a transmission, which also depends on what lies outside. A simple choice is a pair of gapless leads with the same \(P\), described by \(Pk\sigma_x\) plus a constant potential. Their states are the eigenvectors \(|\pm\rangle=(1,\pm1)^T/\sqrt2\) of \(\sigma_x\), with velocities \(\pm P/\hbar\). The wave equation is of first order with finite coefficients, so \(\phi\) is continuous at each interface.

Since \(M^2=\kappa^2\), the exponential series separates into even and odd powers:

\[
e^{-Md}=\cosh\kappa d-\frac{M}{\kappa}\sinh\kappa d,\qquad \phi(0)=e^{-Md}\phi(d).
\]

On the right there is only the outgoing wave, \(\phi(d)=t|+\rangle\). On the left, \(\phi(0)=|+\rangle+r|-\rangle\). Projecting on \(\langle+|\),

\[
1=t\left[\cosh\kappa d-\frac{\langle+|M|+\rangle}{\kappa}\sinh\kappa d\right].
\]

With \(\sigma_x\sigma_z=-i\sigma_y\), \(M=(i/P)(E\sigma_x+iD\sigma_y)\). Since \(\langle+|\sigma_x|+\rangle=1\) and \(\langle+|\sigma_y|+\rangle=0\), the matrix element is \(iE/P\). Both leads have the same speed, so \(T=|t|^2\) and

\[
\frac1T=\cosh^2\kappa d+\frac{E^2}{P^2\kappa^2}\sinh^2\kappa d
=1+\frac{P^2\kappa^2+E^2}{P^2\kappa^2}\sinh^2\kappa d .
\]

The numerator is \(D^2\), which gives

\[
T=\left[1+\left(\frac{D}{P\kappa}\right)^2\sinh^2\kappa d\right]^{-1}.
\]

Direct numerical integration of \(\phi'=M\phi\) at \(d=1.5\) nm, for \(E=-2.4,-1.2,0,0.9\) and \(2.4\) eV, agrees with this formula to within one part in \(10^6\).

**Thick film.** For \(\kappa d\gg1\), \(\sinh^2\kappa d\approx e^{2\kappa d}/4\), and

\[
T\approx4\left(1-\frac{E^2}{D^2}\right)e^{-2\kappa d}.
\]

At the Fermi level \(2\kappa d=8.26\) and the prefactor is \(4(1-0.9^2/2.4^2)=3.44\). The approximation gives \(T=8.90\times10^{-4}\), in agreement with the full formula to this precision. At fixed energy, each factor of ten in \(T\) costs a thickness \(\ln10/(2\kappa)=0.418\) nm.

**Band edge.** As \(\kappa\to0\), \(\sinh(\kappa d)/\kappa\to d\), so

\[
T(\pm D)=\frac{1}{1+(Dd/P)^2}.
\]

Here \(Dd/P=2.4\times1.5/0.8082=4.45\), giving \(T=0.048\). A vanishing decay constant therefore does not mean perfect transmission. It means that the exponential loss has been replaced by an algebraic one, \(T\propto d^{-2}\) for large \(d\). At \(E=+D\), for example, \(\phi'=M\phi\) reads \(v'=0\) and \(c'=(2iD/P)v\). The outgoing wave has \(v\ne0\), so \(c\) changes linearly across the film, and for a thick film the incident amplitude needed for a given outgoing one grows nearly in proportion to \(d\).

## Test on a crystal

The two-band form can be compared with a problem that never mentions it. In Hartree atomic units, consider the one-dimensional crystal

\[
-\tfrac12\psi''+2V\cos(2x)\,\psi=E_{\rm tot}\psi .
\]

The potential equals \(V(e^{2ix}+e^{-2ix})\), so it couples the degenerate waves \(e^{ix}\) and \(e^{-ix}\) with strength \(V\). For a small offset \(k\), their kinetic energies are \((1\pm k)^2/2=\tfrac12\pm k+k^2/2\). To linear order the Hamiltonian is \(\tfrac12+k\sigma_z+V\sigma_x\), which is the earlier form with the roles of two Pauli matrices exchanged, \(D=V\) and \(P=1\). The prediction is \(\kappa=\sqrt{V^2-\varepsilon^2}\), with \(\varepsilon=E_{\rm tot}-\tfrac12\).

The crystal equation was integrated over one period, \(\pi\). In this gap a Bloch wave is multiplied by \(-e^{\pm\kappa\pi}\) per period, which yields \(\kappa\) directly. At \(\varepsilon/V=0,\pm0.4,\pm0.8\), the largest deviation from the prediction was 1.15% of the peak value \(V\) for \(V=0.02\) hartree, and 0.29% for \(V=0.005\) hartree.

At these energies a gap four times smaller gives a relative error about four times smaller. This is the expected scaling: the omitted \(k^2/2\) is at most of order \(V^2\) in the gap, and coupling to the remote waves \(e^{\pm3ix}\) also shifts energies by order \(V^2\). Relative to the half gap \(V\), both effects are of order \(V\). At the edges themselves the scaling is weaker. The remote waves move each edge by about \(V^2/4\), and the square-root rise turns this into an error of about \(\sqrt{V/2}\) of the peak value, 10% and 5% in the two cases. The linear model is thus a leading-order result for a small gap in this crystal, and a wide-gap oxide needs a closer look.

## Generalization: unequal masses

Restore a term quadratic in \(k\), equal for both components:

\[
H=ak^2+Pk\sigma_x+D\sigma_z .
\]

The free-electron term contributes \(\hbar^2/2m_0\) to \(a\), and remote bands can change it. The expansion near the edges now gives

\[
\frac{\hbar^2}{2m_c}=\frac{P^2}{E_g}+a,\qquad \frac{\hbar^2}{2m_v}=\frac{P^2}{E_g}-a .
\]

Take \(0<a<P^2/E_g\), so that the valence band curves downward and is the heavier one. The earlier determinant holds with \(E\) replaced by \(E-ak^2\). For \(k=i\kappa\) this is \(E+a\kappa^2\), so

\[
(E+a\kappa^2)^2=D^2-P^2\kappa^2 .
\]

The left side cannot be negative, hence \(\kappa\le D/P\). Equality requires \(E+a\kappa^2=0\), which places the peak at

\[
E_{\rm peak}=-\frac{aD^2}{P^2}.
\]

To see what happens at the edges, write the equation for \(X=\kappa^2\):

\[
a^2X^2+(P^2+2aE)X-(D^2-E^2)=0 .
\]

Inside the gap the product of the roots is negative, so there is one positive root: one decay constant. At \(E=\pm D\) the roots are zero and \(-(P^2\pm2aD)/a^2\). The latter is negative because \(aE_g<P^2\), so \(\kappa\) still vanishes at both edges. The zeros survive the asymmetry, while the midgap position of the peak does not.

The negative root \(X\) is a real \(k\) inside the gap. It arises because \(ak^2\) eventually bends the lower band upward, an artefact of stopping the expansion at second order. It is discarded, which is safe only at energies where it is much larger than the decay constants that are kept.

The top valence band of Ga\(_2\)O\(_3\) is flat. Suppose, as an illustration, that this is the band coupled to the conduction band. With a rough valence mass of \(3\,m_0\), and the gap and electron mass held fixed, subtracting and adding the two mass relations gives

\[
a=\frac{0.0381}{2}\left(\frac1{0.28}-\frac13\right)=0.0617\ \text{eV nm}^2,
\]

\[
P=\sqrt{\frac{4.8\times0.0381}{2}\left(\frac1{0.28}+\frac13\right)}=0.598\ \text{eV nm}.
\]

The peak becomes \(2.4/0.5975=4.02\) nm\(^{-1}\), about 35% above the symmetric value, and moves to \(-0.995\) eV. At the Fermi level \(\kappa\) rises from 2.75 to 3.13 nm\(^{-1}\), which multiplies \(e^{-2\kappa d}\) by 0.32. At the Fermi level the discarded root lies at \(k=11.5\) nm\(^{-1}\), a wavelength of about half a nanometre, which is an atomic scale. It shrinks toward the valence edge, where it equals \(\sqrt{P^2-aE_g}/a=4.0\) nm\(^{-1}\), no larger than the peak \(\kappa\). The lower part of this curve, including the height and position of the peak, is therefore only a rough guide.

## Generalization: motion along the film

Let the in-plane wave vector be \(q\), conserved at smooth interfaces, and return to equal masses. Two spinless edge states couple along one direction only, so an isotropic coupling needs further valence states or spin-orbit coupling. For the coupled bands, a compact form with the isotropic dispersion is \(H=D\sigma_z+P(k\sigma_x+q\sigma_y)\). The three matrices anticommute, so the cross terms in \(H^2\) cancel:

\[
E^2=D^2+P^2(k^2+q^2)\quad\Longrightarrow\quad \kappa^2(E,q)=\kappa^2(E,0)+q^2 .
\]

For \(q\ne0\), \(\kappa\) is no longer zero at \(E=\pm D\); it equals \(|q|\) there. The zeros have moved to the edges belonging to that \(q\), at \(\pm\sqrt{D^2+P^2q^2}\). The peak stays at midgap.

The exponential \(e^{-2\kappa d}\) falls by a further factor \(e\) when \(\sqrt{\kappa^2+q^2}=\kappa+1/(2d)\), where \(\kappa\) is the value at \(q=0\). Squaring,

\[
q^2=\frac{\kappa}{d}+\frac1{4d^2}=\frac{2.753}{1.5}+\frac{1}{4\times1.5^2},\qquad q=1.40\ \text{nm}^{-1}.
\]

The film thus favours electrons with small \(q\), and a thicker film at the same energy narrows this range. If the electrode's Fermi wave vector is much larger than 1.4 nm\(^{-1}\), these are the electrons arriving close to the normal.

## The model beside a real junction

The thickness of 1.5 nm and the barrier of 1.5 eV are choices; in a real junction the barrier depends on electrode and interface. Equal masses may be a poor assumption for Ga\(_2\)O\(_3\). If the flat valence band is the partner of the conduction band, the exponential \(e^{-2\kappa d}\) at \(E_F\) changes by the factor 0.32 found above, and at midgap the symmetric value is too large by a factor of about ten. With only the free-electron term in \(a\), which means a valence mass of \(0.64\,m_0\), these numbers are 0.48 and about four. A flat band that does not couple to the conduction band along \(x\) leaves the branch from \(E_c\) unchanged. Which valence band is the partner depends on the direction and must be taken from the real band structure; without that, the symmetric curve can be trusted only close to \(E_c\). The remaining estimates use the symmetric model and change one condition at a time:

- **Bias.** A drop of 0.5 V across the film means 3.3 MV/cm, about 0.42 of a rough breakdown field of 8 MV/cm. An electron entering at \(E_F\) moves from 0.9 to 1.4 eV above the local midgap, where \(\kappa\) is smaller. Integrating the wave equation through the tilted film raises \(T\) for this electron by a factor 1.40. The current also contains electrons that enter up to 0.5 eV lower, where \(T\) is smaller. The average of \(T\) over this 0.5 eV range is only slightly above the zero-bias value at \(E_F\).
- **Image force.** Between two metal plates, the image charges of an electron at mid-film alternate in sign at distances \(nd\) on both sides. With the factor \(\tfrac12\) for an induced charge, the lowering is \(e^2\ln2/(4\pi\epsilon_0\epsilon d)\). For a rough optical permittivity \(\epsilon=3.6\) this is 0.185 eV. Applied as a uniform shift of both band edges, it raises \(T\) by a factor of about 1.3. In fact the image force moves the valence edge the opposite way, which narrows the gap, and its effect is stronger near the plates. The actual increase can therefore be considerably larger.
- **Temperature.** At 300 K, averaging \(T(E)\) over the thermal window around \(E_F\) raises it by 0.3%. The Boltzmann factor for passing over the barrier is \(6\times10^{-26}\), negligible beside \(T\approx9\times10^{-4}\).

These factors should not simply be multiplied, since each was found with the other conditions unchanged. Defect-assisted tunnelling, roughness and the band structure of real electrodes have not been sized. The last of these changes the prefactor, decides which \(q\) are available and so can change the exponent, and carries the spin dependence, so \(T\) here is a model value and not a predicted conductance. The numerical output below lists the values used.

## Values computed for the example and the checks

```
gap (rough Ga2O3 value)          4.80 eV
electron mass (rough)            0.28 m0
film thickness d (chosen)        1.50 nm
Fermi level below Ec (chosen)    1.50 eV
half gap D                       2.40 eV
hbar^2/(2 m0)                    0.03810 eV nm^2
coupling P                       0.8082 eV nm
E from midgap (eV), kappa (1/nm), one-band kappa (1/nm), T
  -2.40  0.0000  5.9393  4.798e-02
  -1.20  2.5718  5.1436  1.337e-03
  +0.00  2.9697  4.1997  5.405e-04
  +0.90  2.7530  3.3202  8.898e-04
  +1.20  2.5718  2.9697  1.337e-03
  +2.40  0.0000  0.0000  4.798e-02
numerical peak position          0.0000 eV from midgap
numerical peak kappa             2.9697 1/nm
2 kappa d at Fermi level         8.259
thick-film T at Fermi level      8.901e-04
thickness per decade of T        0.418 nm
crystal test, V=0.02: error      1.15 % of peak
crystal test, V=0.005: error     0.29 % of peak
Neglected effects
valence mass (rough)             3.0 m0
diagonal coefficient a           0.0617 eV nm^2
coupling P with unequal masses   0.5975 eV nm
kappa at Fermi level, unequal    3.1297 1/nm
peak kappa, unequal masses       4.0165 1/nm
peak energy, unequal masses      -0.995 eV from midgap
artefact real k root             11.52 1/nm
exponential factor, unequal mass 0.323
in-plane q lowering exp by 1/e   1.395 1/nm
bias                             0.50 V
field at this bias               3.33 MV/cm
breakdown field (rough)          8.0 MV/cm
field / breakdown field          0.42
T factor from bias               1.403
optical permittivity (rough)     3.6
image lowering at mid-film       0.185 eV
T factor from image lowering     1.265
kT at 300 K                      0.02585 eV
T factor from thermal smearing   1.0030
Boltzmann factor over barrier    6.3e-26
```
